Running QED coupling and lepton masses through three thresholds at two-loop order

**1. Definitions and conventions**

In Gaussian units α = e²/(ħc), and a = α/π. Masses and momenta are quoted as energies, mc² and pc, so a loop vertex carries g with g² = 4πα. The theory contains the photon, electron, muon and tau only. Quarks and weak bosons are left out, so the coupling found at 100 GeV is that of this model, not the physical one.

Loops are computed in D = 4 − 2ε Euclidean dimensions. In the MS-bar scheme the poles in ε are removed, together with a constant factor per loop that only rescales the energy μ. Then a(μ) and the masses m(μ) depend on μ; let t = ln μ². The pole mass M, where the propagator has its pole, does not.

With n leptons light enough to be kept, the flow to be integrated is

da/dt = n a² (1/3 + a/4)   (1)

d ln m/dt = −a [3/4 + a(3/32 − 5n/24)]   (2)

A lepton much heavier than the momenta of interest is removed, and n drops by one. The two descriptions are matched at a scale μ = κM, with L = ln(μ²/M²) = 2 ln κ. The choice of κ is free, and an untruncated calculation would not depend on it.

**2. One lepton by hand: the coupling**

The electron bubble corrects the inverse photon propagator to (1 + Π)(p²δ_μν − p_μp_ν), a form fixed by current conservation. It is therefore enough to find the p_μp_ν term. Subtracting the bubble, with its minus sign for a closed fermion loop, from the free inverse propagator adds

−g² ∫ d^Dk/(2π)^D tr[γ_μ(m − ik̸)γ_ν(m − i(k̸ − p̸))] / {(k² + m²)[(k−p)² + m²]}.

A Feynman parameter x and the shift k = q + xp turn the denominator into (q² + Δ)², with Δ = m² + x(1−x)p². In the trace, p_μp_ν has coefficient (−i)²·4·2·x·[−(1−x)] = 8x(1−x). Terms in q_μq_ν average to δ_μν. Comparing with −Π p_μp_ν,

Π = 8g² ∫₀¹dx x(1−x) ∫ d^Dq/(2π)^D (q² + Δ)⁻²
 = 2a ∫₀¹dx x(1−x) [1/ε + ln(μ²/Δ)],

because the q integral is (1/16π²)[1/ε + ln(μ²/Δ)] in this scheme and 8g²/(16π²) = 2a.

A force at momentum Q is governed by a_eff = a₀/(1 + Π), where a₀ is the bare coupling. Absorbing the pole into 1/a₀ gives

1/a_eff(Q) = 1/a(μ) + 2∫₀¹dx x(1−x) ln(μ²/Δ).

The left side does not depend on μ, and ∫x(1−x)dx = 1/6, so d(1/a)/dt = −1/3. This is the first term of (1) for n = 1. At Q = 0, Δ = m², and a_eff(0) is the coupling of the theory without the electron. For any threshold, with the other leptons contributing equally on both sides,

1/α⁽ⁿ⁾(μ) = 1/α⁽ⁿ⁻¹⁾(μ) − L/(3π).   (3)

Replacing m by M in the logarithm changes higher orders only.

Now take numbers. Below the electron threshold nothing runs, and 1/α = 137.0360. Suppose the electron is switched on at μ = 2M instead of M.

- One-loop running with α taken as continuous misses the running from M to 2M. The later 1/α is too large by ln 4/(3π) = 1.38629/9.42478 = 0.14709.
- With (3), the matching subtracts this same 0.14709, and the one-loop dependence on κ cancels.

What survives comes from the next term of the flow.

**3. One lepton by hand: the mass**

Write the inverse electron propagator as ip̸ + m₀ − Σ. In Feynman gauge, γ_μγ_μ = D and γ_μk̸γ_μ = (2−D)k̸, so

Σ = −g² ∫ d^Dk/(2π)^D [D m + (D−2)ik̸] / [(k² + m²)(p−k)²].

At the pole ip̸ = −M and p² = −M². The shift k = q + xp replaces ik̸ by −xM and gives Δ = (1−x)²M². The pole condition M = m₀ − Σ then reads, with g²/(16π²) = a/4 and y = 1−x,

M/m₀ − 1 = (a/4) ∫₀¹dy {(2 + 2y)[1/ε + L − 2 ln y] − 2y}.

The last term is the ε part of D − (D−2)x multiplied by 1/ε. The integrals are ∫(2+2y)dy = 3, −2∫(2+2y)ln y dy = 4 + 1 = 5, and −∫2y dy = −1. The result is (a/4)(3/ε + 3L + 4). Minimal subtraction removes the pole, leaving M/m = 1 + a(1 + 3L/4), or to this order

m(μ) = M[1 − a(1 + 3L/4)].   (4)

Its derivative −3a/4 is the first term of (2). A lepton already present has no one-loop jump, because a heavy lepton enters its self-energy first at order a².

**4. The two-loop coefficients**

In MS-bar the poles do not depend on masses, so massless integrals suffice, with terms linear in m kept for the mass. Set p² = 1 and use the measure d^Dk/π^(D/2). Each loop then carries g²/(16π²) = a/4, up to the scheme factor. The basic integral is

G(r,s) = ∫ 1/[k^(2r)(k−p)^(2s)]
 = Γ(D/2−r)Γ(D/2−s)Γ(r+s−D/2) / [Γ(r)Γ(s)Γ(D−r−s)].

Here k^(2r) means (k²)^r. A numerator (2k·v)^j follows from the same Feynman shift. With outer momentum l, it gives

Σ_h {j!/[h!(j−2h)!]} C_h (l²)^(D/2−r−s+h) (v²)^h (2l·v)^(j−2h),

C_h = Γ(r+s−h−D/2)Γ(D/2−r+j−h)Γ(D/2−s+h) / [Γ(r)Γ(s)Γ(D−r−s+j)].

Let F(r₁,…,r₅) be the two-loop integral with powers r₁,…,r₅ of k², l², (k−p)², (l−p)², (k−l)² in the denominator. If any power is zero or negative, F can be done as two one-loop integrals, one after the other. If all are positive, the vanishing integral of ∂/∂k·[(k−l) × integrand] gives

(D − r₁ − r₃ − 2r₅)F = r₁ **1⁺**(**5⁻** − **2⁻**)F + r₃ **3⁺**(**5⁻** − **4⁻**)F,

where **i±** raises or lowers power i by one. It follows from 2k·(k−l) = k² + (k−l)² − l² and the same relation with k−p and l−p. Repeated use removes a line. The program evaluates these formulas at very small ε.

Coupling. A photon can join the two sides of the lepton bubble, or dress either side. With tr 1 set to one, the order-a² part of Π is

Π₂ = a²/[4(D−1)] ∫∫ (V + 2N),

V = tr[γ_α k̸ γ_μ l̸ γ_α (l̸−p̸) γ_μ (k̸−p̸)] / [k² l² (k−p)² (l−p)² (k−l)²],

N = tr[γ_α k̸ γ_μ l̸ γ_μ k̸ γ_α (k̸−p̸)] / [k⁴ l² (k−p)² (k−l)²].

The evaluation gives 2εΠ₂/a² = 0.25000000, so Π₂ = a²/(8ε) + finite. Restoring p²,

1/a_eff = 1/a₀ + (p²)^(−ε)/(3ε) + a₀(p²)^(−2ε)/(8ε) + finite.

Differentiating by ln p² gives −1/3 − a/4. A redefinition b = a + ca² leaves both coefficients alone: with da/dt = β₀a² + β₁a³, one finds db/dt = β₀a² + (β₁ + 2cβ₀)a³ = β₀b² + β₁b³ to this order. So a_eff and the MS-bar coupling share them. Each lepton supplies its own bubble, hence the factor n in (1).

Mass, without lepton loops. Write Σ = ip̸A + mB. The mass measured by the propagator is m₀(1−B)/(1−A). At order a², Σ contains a nested and a crossed diagram,

γ_μS(k)γ_νS(l)γ_νS(k)γ_μ / [(k−p)²(k−l)²],

γ_μS(k)γ_νS(k−l)γ_μS(p−l)γ_ν / [(k−p)² l²],

with S(k) = (m − ik̸)/k² and prefactor g⁴. The logarithm of the mass ratio has the order-a² part A₂ − B₂ + (A₁² − B₁²)/2. Let its simple pole be d₁/ε, and let c₁/ε be the order-a pole. If m₀ = Zm, then ln Z cancels these poles. Since a₀ is fixed, da/dt = −εa when there are no lepton loops, and

d ln m/dt = −d ln Z/dt = −(c₁a + 2d₁a²).

The program finds c₁ = 0.75000000 and 2d₁ = 0.09375000, which are 3/4 and 3/32.

Mass, with one lepton bubble on the photon line. In Landau gauge the gauge parameter is zero and stays zero. The n-dependent term is the same in Feynman gauge: the bubble is transverse, so the longitudinal part of the photon line, gauge parameter times coupling, receives neither a bubble nor a counterterm. The result may therefore be added to the Feynman-gauge 3/32. The bubble multiplies the photon propagator by −Π, and Π scales as q^(−2ε), q being the photon momentum. For a transverse photon with denominator q^(2c), the same contractions give, per power of a,

B = −(D−1)G(1,c)/4,

A = {(3−D)[G(1,c) − G(1,c−1)] − [G(1,c+1) − G(1,c−1)]}/8.

For c = 1, A = 0. With the scheme factor included, the expansions are

Π/a = (1/3ε)(1 + 5ε/3),  G(1,1) = (1/ε)(1 + 2ε),

G(1,1+ε) = (1/2ε)(1 + 3ε),  G(1,2+ε) = −(1/2ε)(1 − ε),  G(1,ε) = −1/4.

For c = 1+ε they give A = −3/16 and A − B = 3/(8ε) + 11/16. The inserted diagram is therefore

−(1/3ε)(1 + 5ε/3)[3/(8ε) + 11/16] = −1/(8ε²) − 7/(16ε).

The bare coupling is a(1 + a/(3ε)) per lepton. In the one-loop term this adds

(1/3ε)(3−2ε)(1+2ε)/(4ε) = 1/(4ε²) + 1/(3ε).

The sum is 1/(8ε²) − 5/(48ε). The double pole cancels in d ln Z/dt against the a²/3 part of da/dt acting on the one-loop pole. Twice the simple pole, −5/24 per lepton, enters (2).

**5. The small example at two-loop order**

From the electron to the muon threshold,

Δt = 2 ln(105.65838/0.51099895) = 10.6632.

Equation (1) with n = 1 is equivalent to d(1/α)/dt = −1/(3π) − α/(4π²). Holding α at its starting value in the small term,

1/α = 137.03600 − 10.6632/9.42478 − 10.6632 × 1.84844×10⁻⁴
 = 137.03600 − 1.13140 − 0.00197 = 135.90263.

The numerical integration gives 135.90262.

If the electron is matched at 2M instead, (3) replaces the one-loop running over Δt = ln 4 but omits the two-loop part. The later 1/α is too large by 1.84844×10⁻⁴ × 1.38629 = 0.000256, compared with 0.147 before.

**6. The general algorithm**

1. Choose κ for each lepton, keeping the thresholds in order. Start with n = 0 and 1/α = 1/α(0).
2. At μ = κM of the next lepton, apply (3) and raise n by one.
3. Give the new lepton the mass (4), using the coupling just obtained. Leave the lighter masses continuous.
4. Integrate 1/α and all present ln m together, using (1) and (2), up to the next matching scale or the end scale.
5. Repeat the whole calculation with other κ and record how the end values move.

One-loop matching belongs with two-loop running. If L is of order one, an omitted a² matching term counts the same as three-loop running, a³Δt, over an interval so long that aΔt is of order one. In the example below aΔt adds up to only about 0.06, so there the omitted matching terms should matter more than three-loop running.

The integrator can be checked at fixed n. With β₀ = n/3 and β₁ = n/4, separating variables in (1) gives

t = −1/(β₀a) + (β₁/β₀²) ln[(β₀ + β₁a)/a] + constant,

as differentiation confirms. The program tests the integrated coupling against this, and the mass against the corresponding integral of (2) divided by (1).

**7. How much dependence should remain**

Move one matching scale by dt. The region below it, with n−1 leptons, grows, and the region above it shrinks. For 1/α at the end scale the change per dt is

−(n−1)[1/(3π) + α/(4π²)] − 1/(3π) + n[1/(3π) + α/(4π²)] = α/(4π²).   (5)

The middle term comes from (3). The one-loop parts cancel.

For the lepton being introduced, differentiate the logarithm of (4) and add back the flow that is no longer traversed. The matched coupling changes by da/dt = na²/3 at this order, so the slope of ln m is

−(3a/4)[1 + a(1 + 3L/4)] − (na²/3)(1 + 3L/4) + 3a/4 + a²(3/32 − 5n/24)
 = −a²[21/32 + 13n/24 + L(9/16 + n/4)].   (6)

For a lighter lepton only the two flows differ. From (3), a⁽ⁿ⁾ − a⁽ⁿ⁻¹⁾ = a²L/3, and the slope is

(3/4)(a²L/3) − 5a²/24 = a²(L/4 − 5/24).   (7)

Finite differences of the complete algorithm test these slopes at L = 0. At the muon threshold, 1/α has measured slope 1.86395×10⁻⁴ against 1.86386×10⁻⁴ from (5), and the muon's own ln m has −9.531×10⁻⁶ against −9.543×10⁻⁶ from (6).

The electron mass responds to the muon threshold with −1.109×10⁻⁶, 3% smaller in size than the −1.143×10⁻⁶ of (7). The difference has a traceable cause. By (5) the coupling above the threshold shifts by −a³/4 per dt, and this acts on the mass over Δt = 13.705 up to 100 GeV. It adds (3/16)a³Δt = 0.033×10⁻⁶, giving −1.110×10⁻⁶. The same term acts on the muon's own mass, where about two thirds of it is offset by a³ terms dropped from (6). At L = 0, expanding 1/(1 − a) one order further and using the matched rate da/dt = na²/3 + (n−1)a³/4 gives −[3/4 + n/3 + (n−1)/4]a³ = −(5/3)a³ = −0.021×10⁻⁶ for n = 2. Then −9.543 + 0.033 − 0.021 = −9.531 in units of 10⁻⁶, so the close agreement quoted for the muon owes part of its quality to this cancellation.

**8. Three thresholds up to 100 GeV**

The pole masses are 0.510999, 105.658 and 1776.86 MeV. With every κ = 1 the three intervals have Δt = 10.6632, 5.6448 and 8.0606. At one-loop order

1/α = 137.0360 − (10.6632 + 2×5.6448 + 3×8.0606)/(3π)
 = 137.0360 − 4.8950 = 132.1410.

Two-loop order gives 132.1323, a shift of −0.0087.

Now let each κ be 1/2, 1 or 2 independently, which makes 27 runs. The error estimate is the largest departure from the central run.

- 1/α at 100 GeV: 132.1323, estimate 0.0008.
- Electron mass: 0.488356 MeV, estimate 0.000007 MeV.
- Muon mass: 102.875 MeV, estimate 0.002 MeV.
- Tau mass: 1747.32 MeV, estimate 0.04 MeV.

These are MS-bar masses at 100 GeV. The estimates concern truncation within this model, not the uncertainty of the input data or the missing particles. They are not bounds: for 1/α the first omitted term is larger than the estimate, as Section 9 shows.

The estimate for 1/α can be rebuilt from (5). Moving all thresholds up by a factor of two gives

(1.84844 + 1.86386 + 1.88046)×10⁻⁴ × 1.38629 = 0.000775,

against 0.000777 from the runs. For the tau mass, integrating (6) from L = 0 to ln 4 with n = 3 and a = 0.002363 gives a relative change of −2.47×10⁻⁵; the full estimate is 2.49×10⁻⁵.

**9. What the estimate does and does not see**

The same procedure at one-loop order, with continuous α and m = M at threshold, can be compared with a known next correction.

For 1/α the one-loop estimate is 3 × 0.14709 = 0.4413, while the actual shift is 0.0087 in size. The estimate is about 50 times too large. It measures a threshold logarithm absent from the central choice κ = 1, whereas the shift comes from the small two-loop running.

For the masses the relative one-loop estimate is 2.509×10⁻³ for all three leptons. The equality has a simple origin. If all κ equal 1/2, the intervals between thresholds are unchanged, and only the last one is longer, by ln 4. All masses then run by the same extra amount, about (3/4)a ln 4 = 2.51×10⁻³ with 1/α near 131.9 in that stretch.

The actual mass shifts are 91%, 92% and 93% of this estimate, so it covers them narrowly. The shift is mainly the constant −a in (4), and the estimate is about (3/4)a ln 4 = 1.04a. The coverage therefore rests on the factor of two: varying κ by 1.5 would give about 0.61a, which is too small.

This exposes the limit of the method. At the next order the matching contains a further logarithm and a constant,

1/α⁽ⁿ⁾ = 1/α⁽ⁿ⁻¹⁾ − L/(3π) − αL/(4π²) + Cα.

The new logarithm cancels the slope (5), so the variation in Section 8 measures the absence of this logarithm. Moving μ changes Cα only through the running of α, at order Cα², so the variation says nothing about C. It detects missing logarithms and gives a scale for the missing terms, not a bound on them. Here the constant is known from the two-loop massive bubble, quoted without derivation: with M the pole mass, C = −15/(16π²) = −0.0950. The couplings at the three thresholds sum to 0.02208, so it lowers 1/α at 100 GeV by 0.0021. That is 2.7 times the estimate 0.0008, so the two-loop estimate for 1/α does not cover the first omitted term.

The order of the residual can still be tested. Halving α(0) reduces the departure of α as the power 2.06 of the coupling at one-loop order and 3.06 at two-loop order. Counting gives 2 and 3, since δα ≈ −α²δ(1/α) and δ(1/α) is of order 1 and α respectively. The small excess arises mainly because α at 100 GeV falls by slightly more than half when α(0) is halved.

The method needs a small. Where a lepton has been removed, it also needs momenta well below that lepton's mass, because powers of their ratio are dropped. Near a threshold, an observable at Q ≈ M needs the full mass dependence of Π from Section 2; the step in n organizes the running but does not describe the observable there.

Calculated quantities

```
kite integral (dimensionless): 7.21234142
coupling coefficients per lepton: 0.33333333, 0.25000000
mass coefficients without loops: 0.75000000, 0.09375000
mass coefficient per lepton loop: -0.20833333
massless bubble constant: 0.55555556
jump of 1/a at mu = 2 M: -0.4620981
(M/m - 1)/a at mu = 2 M: 2.0397208
initial 1/alpha (dimensionless): 137.035999178
end scale: 100.0 GeV
electron: pole mass 0.51099895 MeV; 1/alpha after matching 137.0359992
muon: pole mass 105.65838 MeV; 1/alpha after matching 135.9026196
tau: pole mass 1776.8596 MeV; 1/alpha after matching 134.7026457
final 1/alpha, one-loop order: 132.1409554
final 1/alpha, two-loop order: 132.1322714
final alpha, two-loop order: 0.0075681738
1/alpha scale estimate, one-loop order: 0.4412712
1/alpha scale estimate, two-loop order: 0.0007766
1/alpha shift, one- to two-loop order: -0.0086840
alpha scale estimate, two-loop order: 4.4483e-08
1/alpha estimate reduction factor: 568.19
electron: final mass 0.48835646 MeV; scale estimate 6.655e-06 MeV
  relative estimates, one/two-loop: 2.5087e-03, 1.3627e-05
  ln-mass shift, one- to two-loop: -2.2855e-03
  |shift| / one-loop estimate: 0.9110
muon: final mass 102.87522 MeV; scale estimate 1.975e-03 MeV
  relative estimates, one/two-loop: 2.5087e-03, 1.9198e-05
  ln-mass shift, one- to two-loop: -2.3114e-03
  |shift| / one-loop estimate: 0.9213
tau: final mass 1747.3183 MeV; scale estimate 4.355e-02 MeV
  relative estimates, one/two-loop: 2.5087e-03, 2.4921e-05
  ln-mass shift, one- to two-loop: -2.3422e-03
  |shift| / one-loop estimate: 0.9336
electron threshold, 1/alpha slope measured/predicted: 1.84856e-04, 1.84844e-04
  own ln-mass slope measured/predicted: -6.41826e-06, -6.46335e-06
muon threshold, 1/alpha slope measured/predicted: 1.86395e-04, 1.86386e-04
  own ln-mass slope measured/predicted: -9.53089e-06, -9.54311e-06
tau threshold, 1/alpha slope measured/predicted: 1.88052e-04, 1.88046e-04
  own ln-mass slope measured/predicted: -1.27482e-05, -1.27386e-05
electron ln-mass slope at muon threshold measured/predicted: -1.10910e-06, -1.14289e-06
alpha-estimate power, one-loop order: 2.0554
alpha-estimate power, two-loop order: 3.0605
```
